# Golden-rule quantum transition-state theory with an energy-matching constraint

## 1. Premises and the golden-rule rate

I consider two diabatic states with nuclear Hamiltonians $H_n=\tfrac12|p|^2+V_n(x)$, $n=0,1$, in $f$ mass-weighted coordinates $x$. State 0 is the reactant. My premises are these.

1. The states are coupled by a constant $\Delta$, and the rate is taken to second order in $\Delta$.
2. The reactant is in thermal equilibrium, with $\beta=1/k_BT$ and $Z_0=\mathrm{Tr}\,e^{-\beta H_0}$.
3. The potentials are smooth, and the gap $V_-=V_0-V_1$ has a non-vanishing gradient $g=\nabla V_-$. I call the surface $V_-=0$ the seam.

With eigenstates $\mu$ of $H_0$ and $\nu$ of $H_1$, Fermi's golden rule gives

$$kZ_0=\frac{2\pi\Delta^2}{\hbar}\sum_{\mu\nu}e^{-\beta E_\mu}\,|\langle\mu|\nu\rangle|^2\,\delta(E_\mu-E_\nu),\tag{1}$$

where the sums become integrals for continuous spectra. The delta function lets me replace $E_\mu$ in the Boltzmann factor by $(1-\lambda)E_\mu+\lambda E_\nu$ for any $0<\lambda<1$. I therefore introduce

$$Z(\lambda)=\mathrm{Tr}\left[e^{-\beta(1-\lambda)H_0}e^{-\beta\lambda H_1}\right]=\sum_{\mu\nu}|\langle\mu|\nu\rangle|^2e^{-\beta(1-\lambda)E_\mu-\beta\lambda E_\nu}.\tag{2}$$

The terms are non-negative. Divided by $Z(\lambda)$, they define a probability density $p_\lambda$ for the energy mismatch $\Omega=\beta(E_\mu-E_\nu)$, whose characteristic function is $\langle e^{iy\Omega}\rangle=Z(\lambda+iy)/Z(\lambda)$. Since $\delta(E_\mu-E_\nu)=\beta\,\delta(\Omega)$, equation (1) becomes

$$kZ_0=\frac{2\pi\beta\Delta^2}{\hbar}\,Z(\lambda)\,p_\lambda(0)=\frac{\beta\Delta^2}{\hbar}\int_{-\infty}^{\infty}Z(\lambda+iy)\,dy.\tag{3}$$

The cumulants of $\Omega$ are the derivatives of $\ln Z(\lambda)$. The second derivative is a variance, so $\ln Z$ is convex. Whenever $Z(\lambda)$ is finite I add a premise.

4. $Z(\lambda)$ has its minimum at an interior point $0<\lambda^*<1$.

At $\lambda^*$ the mean mismatch vanishes, and its variance is

$$v_G=\partial_\lambda^2\ln Z\,\big|_{\lambda^*}.\tag{4}$$

Equation (3) is a statistical weight multiplied by the probability density that two energies match. The weight is an imaginary-time path integral, whereas the density involves the real time $\beta\hbar y$. My aim is to replace $\Omega$ by a functional of the imaginary-time path, and then to find the conditions under which the replacement reproduces (1).

## 2. The ring polymer on two surfaces

I measure imaginary time $u$ in units of $\beta\hbar$ and write a dot for $d/du$. Each exponential in (2) is a sum over open paths, and the trace joins the two paths into one ring. Segment 0 covers $0<u<1-\lambda$ and moves on $V_0$. Segment 1 covers $1-\lambda<u<1$ and moves on $V_1$. Their lengths are $\lambda_0=1-\lambda$ and $\lambda_1=\lambda$, and they meet at the hopping points $x'=x(0)=x(1)$ and $x''=x(1-\lambda)$.

Let $[F]_n=\lambda_n^{-1}\int_n F\,du$ be the average of $F$ along segment $n$. The Trotter product formula gives

$$Z(\lambda)=\oint\mathcal Dx\,e^{-\Phi},\qquad \Phi=\int_0^1\frac{|\dot x|^2}{2\beta\hbar^2}\,du+\beta\lambda_0[V_0]_0+\beta\lambda_1[V_1]_1.\tag{5}$$

Here $\oint\mathcal Dx$ is the limit $N\to\infty$ of $(N/2\pi\beta\hbar^2)^{Nf/2}\int dx_1\cdots dx_N$ for a ring of $N$ beads, in which each hopping bead counts half towards either segment.

The kinetic term does not change when the whole ring is translated. Together with the measure it therefore factorises into an integral $(2\pi\beta\hbar^2)^{-f/2}\int dx_c$ over the centroid and a normalised Gaussian distribution of shapes. In that distribution the links are independent Gaussian steps conditioned to add up to zero, so each Cartesian component obeys

$$\langle\dot x(u)\,\dot x(u')\rangle_{\rm free}=\beta\hbar^2\,[\delta(u-u')-1].\tag{6}$$

## 3. The constraint

I need an energy for each segment. A segment on which $\Phi$ is stationary satisfies $\ddot x=\beta^2\hbar^2\nabla V_n$, and so it conserves

$$E_n=V_n-\frac{|\dot x|^2}{2\beta^2\hbar^2}.$$

For any fixed point $s$, the equation of motion gives

$$\frac{d}{du}\big((x-s)\cdot\dot x\big)=|\dot x|^2+\beta^2\hbar^2\,(x-s)\cdot\nabla V_n .$$

I average this over the segment and use it to eliminate the kinetic term from $E_n$. The result is

$$\mathcal E_n=E_n+\frac{(x-s)\cdot\dot x\,\big|_{\rm start}^{\rm end}}{2\beta^2\hbar^2\lambda_n},\tag{7}$$

where

$$\mathcal E_n=\left[V_n+\tfrac12(x-s)\cdot\nabla V_n\right]_n\tag{8}$$

is the virial energy estimator. It contains no velocities, and I adopt it as the definition of the segment energy on every path, stationary or not.

By (7), the estimator equals the conserved energy of a stationary segment whose two ends lie at $s$. I tie $s$ to the hopping points by starting from their midpoint and taking one Newton step towards the seam:

$$s=x_+-\frac{V_-(x_+)}{|g(x_+)|^2}\,g(x_+),\qquad x_+=\tfrac12(x'+x'').\tag{9}$$

If $x_+$ is on the seam, then $s=x_+$. If $V_-$ is linear, then $s$ is on the seam for every path.

To fix the scale of the constraint, I evaluate it on a ring collapsed to a point $x$. Then $x_+=x$, equation (9) gives $g\cdot(x-s)=V_-$, and

$$\mathcal E_0-\mathcal E_1=V_-+\tfrac12\,g\cdot(x-s)=\tfrac32\,V_-(x).\tag{10}$$

A constant factor in the argument of a delta function leaves the constraint surface in place but rescales the integral. I choose the factor so that a collapsed ring has the mismatch $\beta V_-$ of a classical particle that changes surface at fixed position and momentum:

$$\sigma=\tfrac23\,\beta\,(\mathcal E_0-\mathcal E_1).\tag{11}$$

The golden-rule quantum transition-state rate $k_Q$ is obtained by putting $\sigma$ in the place of $\Omega$ in (3):

$$\boxed{\,k_QZ_0=\frac{2\pi\beta\Delta^2}{\hbar}\oint\mathcal Dx\;e^{-\Phi}\,\delta(\sigma)=\frac{2\pi\beta\Delta^2}{\hbar}\,Z(\lambda)\,\langle\delta(\sigma)\rangle\,}\tag{12}$$

The average is taken with the weight $e^{-\Phi}$, and I set $\lambda=\lambda^*$ unless I state otherwise. Equation (12) is a definition. Its relation to (1) is the subject of the next three sections.

## 4. The classical limit

I let $\hbar\to0$ at fixed $\beta$, fixed $f$ and fixed potentials. By (6) the extent of the ring is of order $\hbar\sqrt\beta$, so the ring collapses onto its centroid $x$. The potential part of $\Phi$ tends to $\beta(V_0-\lambda V_-)$, and by (10) and (11) $\sigma$ tends to $\beta V_-$. Hence

$$k_QZ_0\to\frac{2\pi\beta\Delta^2}{\hbar}\,(2\pi\beta\hbar^2)^{-f/2}\int dx\;e^{-\beta(V_0-\lambda V_-)}\,\delta(\beta V_-).$$

The delta function removes $\lambda$ from the exponent and supplies a factor $1/\beta$. In the same limit $Z_0\to(2\pi\beta\hbar^2)^{-f/2}\int e^{-\beta V_0}dx$, so that

$$k_Q\to\frac{2\pi\Delta^2}{\hbar}\,\big\langle\delta(V_0-V_1)\big\rangle_{0,\rm cl},\tag{13}$$

with the average taken over the classical Boltzmann distribution of the reactant. This is the classical golden-rule rate, and it results for every $\lambda$. Without the factor $2/3$ in (11), the limit would be $2/3$ of this value. For harmonic surfaces the small parameters are the $\beta\hbar\omega_j$ of Section 7, which makes (13) the high-temperature limit at fixed $f$.

## 5. Crossed linear potentials

I take one coordinate and $V_n=\kappa_nx$, with distinct non-zero slopes, and define

$$\kappa=\frac{\kappa_0\kappa_1}{\kappa_0-\kappa_1}.$$

The partition functions diverge for these potentials, but the products $kZ_0$ and $k_QZ_0$ are finite. I compare the products, using the first form of (12) with an arbitrary $\lambda$.

**The constrained path integral.** The gap is linear, so $s=0$ and $\mathcal E_n=\tfrac32\kappa_n[x]_n$. Therefore

$$\sigma=\beta\,(\kappa_0[x]_0-\kappa_1[x]_1).$$

Translating the ring changes $\sigma$ at the rate $\beta(\kappa_0-\kappa_1)$. The centroid integral over $\delta(\sigma)$ thus gives $1/(\beta|\kappa_0-\kappa_1|)$ and places the ring where $\kappa_0[x]_0=\kappa_1[x]_1$. I call this common value $U$. The potential part of $\Phi$ is then $\beta(\lambda_0+\lambda_1)U=\beta U$.

The difference $d=[x]_0-[x]_1$ is a property of the shape, unchanged by translation. On the constraint surface $d=U/\kappa_0-U/\kappa_1=-U/\kappa$, which leaves

$$k_QZ_0=\frac{2\pi\Delta^2}{\hbar}\,\frac{\langle e^{\beta\kappa d}\rangle_{\rm free}}{\sqrt{2\pi\beta\hbar^2}\;|\kappa_0-\kappa_1|}.$$

To find the distribution of $d$, I integrate by parts: $d=-\int_0^1W\dot x\,du$. The function $W$ rises linearly from 0 to 1 along segment 0 and falls linearly back to 0 along segment 1. For any $\lambda$ this triangle has $\int W\,du=1/2$ and $\int W^2du=1/3$. By (6), $d$ is a Gaussian variable of zero mean with

$$\langle d^2\rangle_{\rm free}=\beta\hbar^2\left(\tfrac13-\tfrac14\right)=\frac{\beta\hbar^2}{12}.$$

Using $\langle e^{\beta\kappa d}\rangle=\exp(\beta^2\kappa^2\langle d^2\rangle/2)$, I obtain

$$k_QZ_0=\frac{2\pi\Delta^2}{\hbar}\,\frac{\exp(\beta^3\hbar^2\kappa^2/24)}{\sqrt{2\pi\beta\hbar^2}\;|\kappa_0-\kappa_1|}.\tag{14}$$

**The golden rule.** In the momentum representation $H_n=p^2/2+i\hbar\kappa_n\partial_p$. Its energy-normalised eigenfunctions are

$$\psi_{n,E}(p)=(2\pi\hbar|\kappa_n|)^{-1/2}\exp\left[\frac{i}{\hbar\kappa_n}\left(\frac{p^3}{6}-Ep\right)\right].$$

Because $1/\kappa_1-1/\kappa_0=1/\kappa$, the overlap at equal energies is an Airy integral:

$$|\langle\psi_{0,E}|\psi_{1,E}\rangle|^2=\frac{(2\hbar|\kappa|)^{2/3}}{\hbar^2|\kappa_0\kappa_1|}\,\mathrm{Ai}^2\!\left(-\frac{E}{E_a}\right),\qquad E_a=\left(\frac{\hbar^2\kappa^2}{2}\right)^{1/3}.$$

Equation (1) requires the integral of this expression against $e^{-\beta E}$. I use the Laplace transform

$$\int_{-\infty}^{\infty}e^{cz}\,\mathrm{Ai}^2(z)\,dz=\frac{e^{c^3/12}}{2\sqrt{\pi c}},\qquad c>0,$$

with $c=\beta E_a$. The exponent is $\beta^3E_a^3/12=\beta^3\hbar^2\kappa^2/24$, and the prefactor is

$$\frac{(2\hbar|\kappa|)^{2/3}}{\hbar^2|\kappa_0\kappa_1|}\,\frac{\sqrt{E_a}}{2\sqrt{\pi\beta}}=\frac{1}{\sqrt{2\pi\beta\hbar^2}\;|\kappa_0-\kappa_1|}.$$

Both agree with (14). For crossed linear potentials in one dimension, $k_Q$ is therefore exact at every temperature and for every $\lambda$, tunnelling factor included. The factor $2/3$ that was fixed on a collapsed ring also serves here, because the virial estimator of a linear potential is $3/2$ times its segment average.

## 6. Low temperature and the instanton

I now let $\hbar\to0$ at fixed $\beta\hbar$, so that the temperature falls in proportion to $\hbar$. The action $S=\hbar\Phi$ and the product $\hbar\sigma$ are then fixed functionals of the path, and Laplace's method applies under one more premise.

5. For $\lambda$ near $\lambda^*$, the action has a unique, non-degenerate global minimum $S_{\min}(\lambda)$. This function has a non-degenerate maximum inside $(0,1)$.

To leading order $\ln Z=-S_{\min}/\hbar$, so $\lambda^*$ tends to the position of that maximum. The minimising path at this point is the golden-rule instanton. I show in four steps that it satisfies the constraint.

First, stationarity with respect to the path gives the equation of motion on each segment. Stationarity with respect to the hopping points makes $\dot x$ continuous there.

Second, the Hamilton–Jacobi relation says that the derivative of a segment's action with respect to its duration $\beta\hbar\lambda_n$ is $E_n$. Thus $dS_{\min}/d\lambda=\beta\hbar(E_1-E_0)$, and at the maximum $E_0=E_1$. Equal energies and equal velocities imply $V_0=V_1$ at both hopping points.

Third, the reflection $u\to1-\lambda-u$, taken modulo 1, maps each segment onto itself, preserves $S$ and exchanges $x'$ with $x''$. The minimum is unique, so it is invariant under the reflection, and $x'=x''$.

Fourth, $x_+$ now coincides with both hopping points and lies on the seam, so (9) gives $s=x'=x''$. The boundary terms in (7) vanish, and

$$\sigma_{\rm inst}=\tfrac23\,\beta\,(E_0-E_1)=0.\tag{15}$$

The unconstrained minimum of the action lies on the constraint surface. It is therefore the constrained minimum as well, and it dominates (12).

For the prefactor I expand $\sigma$ about the instanton. Path fluctuations are of order $\hbar^{1/2}$ and $\sigma$ carries a factor $1/\hbar$. The linear term $\sigma_1$ is thus a Gaussian variable whose variance $v_1$ is of order $1/\hbar$; I take $v_1$ to be non-zero. The quadratic term $\sigma_2$ is of order one. So is the change in $\sigma$ caused by the order-$\hbar$ distance between $\lambda^*$ and the maximum of $S_{\min}$. Relative to $\sqrt{v_1}$ both tend to zero, and $\langle\delta(\sigma)\rangle\to(2\pi v_1)^{-1/2}$.

The instanton rate $k_{\rm inst}$ is the steepest-descent value of (3) about $y=0$. It amounts to $p_{\lambda^*}(0)\to(2\pi v_G)^{-1/2}$, with $Z(\lambda^*)$ and $v_G$ taken to leading order. The weight $Z(\lambda^*)$ cancels in the ratio:

$$\frac{k_Q}{k_{\rm inst}}\to\sqrt{\frac{v_G}{v_1}}.\tag{16}$$

Both variances scale as $1/\hbar$. The two rates share the exponential factor $e^{-S_{\rm inst}/\hbar}$, and their prefactors stand in a ratio that is independent of $\hbar$.

## 7. The spin-boson model with a Debye bath

I take two displaced harmonic surfaces without energy bias,

$$V_{0,1}=\sum_{j=1}^f\tfrac12\,\omega_j^2\,(x_j\pm\xi_j)^2,\qquad\Lambda=\sum_j2\omega_j^2\xi_j^2,$$

where the upper sign belongs to state 0 and $\Lambda$ is the reorganisation energy. A Debye bath distributes $\Lambda$ over frequency with the density $(2\Lambda/\pi)\,\omega_c/(\omega^2+\omega_c^2)$, which is uniform in the angle $\arctan(\omega/\omega_c)$. I give each mode the share $\Lambda/f$ and place the modes at the midpoints of equal angular intervals:

$$\omega_j=\omega_c\tan\frac{(j-\frac12)\pi}{2f}.$$

In terms of $q_j=\sqrt\beta\,\omega_jx_j$, $a_j=\beta\hbar\omega_j$ and $b=\sqrt\beta\,\omega_j\xi_j=\sqrt{\beta\Lambda/2f}$, equation (5) reads

$$\Phi=\sum_j\int_0^1\left[\frac{\dot q_j^2}{2a_j^2}+\frac12(q_j+bh)^2\right]du,$$

with $h(u)=+1$ on segment 0 and $h(u)=-1$ on segment 1. The modes are independent Gaussian processes. Dropping the index $j$, I write their covariance for $|u|\le1$ as

$$G(u)=\sum_{m=-\infty}^{\infty}G_me^{2\pi imu}=\frac{a\cosh[a(\frac12-|u|)]}{2\sinh(a/2)},\qquad G_m=\frac{a^2}{a^2+4\pi^2m^2}.$$

Two abbreviations, both between 0 and 1, will recur:

$$t=\frac{\tanh(a/4)}{a/4},\qquad r=\frac{a/2}{\sinh(a/2)}.$$

### The weight

Completing the square shows that each mode contributes $-\tfrac12b^2(1-\iint hGh)$ to $\ln(Z/Z_0)$. Since $\int_0^1G\,du=1$, the bracket equals $4\lambda-8\int_0^\lambda(\lambda-u)\,G(u)\,du$. Integration gives

$$\ln\frac{Z(\lambda)}{Z_0}=-\sum_j\frac{2b^2}{a_j}\,\frac{\cosh(a_j/2)-\cosh[a_j(\frac12-\lambda)]}{\sinh(a_j/2)}.\tag{17}$$

The minimum lies at $\lambda^*=1/2$, where

$$\Phi^*\equiv-\ln\frac{Z(\frac12)}{Z_0}=\frac{b^2}{2}\sum_jt_j,\qquad v_G=4b^2\sum_jr_j.\tag{18}$$

### The constraint

The gap is $\beta V_-=2b\sum_jq_j$. In the scaled coordinates, (9) becomes

$$s_j=q_{+j}-w_j\sum_iq_{+i},\qquad w_j=\frac{a_j^2}{\sum_ia_i^2},$$

so that $\sum_js_j=0$. Inserting the potentials in (8) at $\lambda=1/2$ gives

$$\sigma=\frac23\sum_j\left[2\int hq_j^2\,du+3b\int q_j\,du-s_j\int hq_j\,du\right].\tag{19}$$

The mean path is the instanton,

$$q^*(u)=-b\int G(u-u')h(u')\,du'=-b\,h(u)\,[1-C(u)].$$

Here $C(u)=\cosh[a(u-\frac14)]/\cosh(a/4)$ on $0\le u\le\frac12$, repeated with period $1/2$. Its Fourier coefficients are $tG_m$ for even $m$ and zero for odd $m$; in particular $\int C\,du=t$. On this path $q_+=0$, $\int q^*du=0$ and $\int hq^{*2}du=0$, which confirms (15).

I put $q=q^*+\eta$ and define $X=\frac12[\eta(0)+\eta(\frac12)]$ and $D=\int h\eta\,du$. Equation (19) is quadratic, so $\sigma=\sigma_1+\sigma_2$ with

$$\sigma_1=\frac{2b}{3}\sum_j\left[\int(4C_j-1)\,\eta_j\,du+\gamma_jX_j\right],\qquad\gamma_j=\sum_iw_it_i-t_j,$$

$$\sigma_2=\frac23\left[\sum_j2\int h\eta_j^2\,du-\sum_{j,i}D_j\,(\delta_{ji}-w_j)\,X_i\right].$$

The variable $X$ contains the even Fourier components of $\eta$ and $D$ the odd ones, so the two are independent. Together with $\int h\,du=0$, this gives $\langle\sigma\rangle=0$. Odd Gaussian moments vanish, so the variance of $\sigma$ is the sum $v_1+v_2$ of the variances of $\sigma_1$ and $\sigma_2$.

### The variance of the linear term

The bracket in $\sigma_1$ couples to each even component $m$ with the coefficient $4tG_m+\gamma-\delta_{m0}$. Its variance is therefore

$$16t^2M_3+8t\gamma M_2+\gamma^2M_1-2(4t+\gamma)+1,\qquad M_l=\sum_{m\ \rm even}G_m^l.$$

The partial-fraction series of the hyperbolic cotangent gives $M_1=1/t$. Differentiating $G_m$ gives the recurrence $M_{l+1}=M_l-(a/2l)\,\partial_aM_l$, from which

$$M_2=\frac{1+r}{2t},\qquad M_3=\frac{3(1+r)}{8t}+\frac{r}{4t^2}.$$

Collecting terms, I find

$$v_1=\frac{4b^2}{9}\sum_j\left[1+4r_j-2t_j+6t_jr_j+(2+4r_j)\gamma_j+\frac{\gamma_j^2}{t_j}\right].\tag{20}$$

### The variance of the quadratic term

I apply Wick's theorem with the covariances

$$\langle D^2\rangle=1-t,\quad\langle X^2\rangle=\frac1t,\quad\langle\eta(u)D\rangle=h(1-C),\quad\langle\eta(u)X\rangle=\frac Ct.$$

There are three contributions.

- The variance of $2\int h\eta^2du$ is $8\iint hG^2h$. The function $G^2$ is a constant plus $(a/4)\coth(a/2)$ times $G$ evaluated at $2a$. The constant drops out, and $\iint hGh=1-t$ taken at $2a$ gives the value $2a\coth(a/2)-4$.
- The covariance of $2\int h\eta^2du$ with $DX$ of the same mode is $(4/t)\int(1-C)\,C\,du=2(1-r)$, where I used $\int C^2du=t^2M_2$. It enters the variance with the factor $-2(1-w_j)$.
- The double sum in $\sigma_2$ has the variance $\sum_{j,i}(1-t_j)(\delta_{ji}-w_j)^2/t_i$.

With the identity $2a\coth(a/2)-4-4(1-r)=8(1/t-1)$, they add up to

$$v_2=\frac49\sum_j\left[8\left(\frac1{t_j}-1\right)+4w_j(1-r_j)+(1-t_j)\sum_i\frac{(\delta_{ji}-w_j)^2}{t_i}\right].\tag{21}$$

### Rates at second-cumulant order

To turn the variances into rates I make one further approximation.

6. The densities of $\Omega$ and $\sigma$ are replaced by Gaussians with the same mean and variance. A superscript $(2)$ marks the resulting rates.

For finite $f$ the values of $\Omega$ are discrete, and this premise replaces the lines by a smooth envelope. Equations (3) and (12) become

$$k^{(2)}=\frac{2\pi\beta\Delta^2}{\hbar}\,\frac{e^{-\Phi^*}}{\sqrt{2\pi v_G}},\qquad\frac{k_Q^{(2)}}{k^{(2)}}=\sqrt{\frac{v_G}{v_1+v_2}}.\tag{22}$$

Three limits follow.

In the limit of Section 6, $b^2$ grows as $1/\hbar$ while the $a_j$ stay fixed. Since $v_2$ does not contain $b$, the ratio in (22) reduces to (16).

At high temperature and fixed $f$, $t_j$ and $r_j$ tend to 1 and $\gamma_j$ to 0. Then $v_1$ and $v_G$ both approach $2\beta\Lambda$, while $v_2$ vanishes as $\beta^2$. Both rates tend to the Marcus rate

$$k_{\rm cl}=\frac{2\pi\Delta^2}{\hbar}\sqrt{\frac{\beta}{4\pi\Lambda}}\;e^{-\beta\Lambda/4}.\tag{23}$$

This agrees with (13), because the classical gap is Gaussian with mean $-\Lambda$ and variance $2\Lambda/\beta$.

At fixed temperature and growing $f$, equation (18) gives $v_G\le2\beta\Lambda$. Every term of (21) is non-negative, $1/t$ increases with $a$, and $\lfloor f/2\rfloor$ modes have $a_j>a_c=\beta\hbar\omega_c$. Hence

$$v_2\ge\frac{32}{9}\left\lfloor\frac f2\right\rfloor\left(\frac1{t(a_c)}-1\right),\tag{24}$$

and $k_Q^{(2)}/k^{(2)}\to0$. Each mode adds fluctuations to the estimator however weakly it is coupled. The limits of high temperature and of many modes therefore do not commute for this ratio.

The golden-rule rate of the continuous bath needs no Gaussian replacement. I insert (17) in (3) at $\lambda=1/2$ and turn the sum over modes into an integral:

$$k_\infty=\frac{\beta\Delta^2}{\hbar}\int_{-\infty}^{\infty}dy\,\exp\left[-\frac{2\beta\Lambda}{\pi}\int_0^\infty\frac{a_c\,da}{a^2+a_c^2}\,\frac{\cosh(a/2)-\cos ay}{a\sinh(a/2)}\right].\tag{25}$$

## 8. Numerical illustration

I use the unbiased spin-boson Hamiltonian as a model of an electron hopping between two equivalent traps in a gate oxide at $T$ = 300 K. The assumed parameters are $\Lambda$ = 1 eV, $\hbar\omega_c$ = 50 meV and $\Delta$ = 1 meV, and the results belong to this model. They correspond to $\beta\Lambda$ = 38.7 and $a_c$ = 1.93.

Equation (23) gives $k_{\rm cl}$ = 1.06 × 10⁶ s⁻¹. Equation (25) gives $k_\infty$ = 9.14 × 10⁶ s⁻¹, so nuclear quantum effects raise the rate by a factor of 8.65. Equations (18) and (20)–(22) give the following values as the number of modes increases.

| $f$ | $v_G$ | $v_1$ | $v_2$ | $k^{(2)}$ (s⁻¹) | $k_Q^{(2)}$ (s⁻¹) | $k_Q^{(2)}/k^{(2)}$ |
|---|---|---|---|---|---|---|
| 2 | 55.3 | 45.3 | 2.60 | 5.54 × 10⁶ | 5.95 × 10⁶ | 1.08 |
| 4 | 52.7 | 35.2 | 8.26 | 8.36 × 10⁶ | 9.21 × 10⁶ | 1.10 |
| 8 | 53.4 | 30.1 | 22.4 | 8.86 × 10⁶ | 8.92 × 10⁶ | 1.01 |
| 16 | 53.3 | 26.9 | 57.7 | 8.99 × 10⁶ | 7.14 × 10⁶ | 0.794 |
| 32 | 53.3 | 25.1 | 143 | 9.03 × 10⁶ | 5.09 × 10⁶ | 0.564 |
| 64 | 53.3 | 24.1 | 342 | 9.04 × 10⁶ | 3.45 × 10⁶ | 0.382 |

The reference $k^{(2)}$ changes by less than one percent between the last two rows, and in the last row it differs from $k_\infty$ by 1.2 percent. The constrained rate has the same factor $e^{-\Phi^*}$ as the reference in every row, so its deviation comes from the width of $\sigma$.

In every row $v_1$ is smaller than $v_G$, which by itself would make the constrained rate too large. The near agreement at $f$ = 8 is a cancellation, in which $v_2$ makes up the difference. Beyond that point $v_2$ exceeds $v_1$ and keeps growing, and the ratio falls to 0.382 at $f$ = 64. In this model the energy-matching constraint keeps the instanton exponent at every mode number, while its second-cumulant prefactor continues to fall after the golden-rule rate has converged.